# Linear Dresselhaus coupling of a (001) quantum-well subband: a numerical check

```python
"""
Result under test: the bulk cubic Dresselhaus coupling
  H_D = gamma [sx kx(ky^2-kz^2) + sy ky(kz^2-kx^2) + sz kz(kx^2-ky^2)]
projected on a (001) quantum-well subband phi(z) gives
  beta (sy ky - sx kx) + gamma (sx kx ky^2 - sy ky kx^2),
  beta = gamma*Q,  Q = <kz^2> = integral |phi'|^2 dz.
Symbols: sx, sy, sz Pauli matrices; gamma in eV nm^3; beta in eV nm;
lengths in nm, energies in eV, masses in free-electron masses.
The full Hamiltonian in z and spin is diagonalized in plane waves and
compared with the projected formulas. A 14-band k.p matrix tests the
bulk form and the energy dependence of gamma.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq

# ---------- inputs: rough round values, InGaAs/InAlAs regime ----------
width, barrier, mass, gamma = 10.0, 0.5, 0.045, 0.03
density_cm2 = 3e11
gap, split_off, upper_p = 0.75, 0.33, 3.5
barrier_mass, barrier_gap = 0.075, 1.5
eps_r, mobility, temperature = 14.0, 1.0e4, 300.0

half = width / 2
HB0 = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18   # hbar^2/(2 m0), eV nm^2
HB = HB0 / mass
density = density_cm2 * 1e-14                   # nm^-2
k_fermi = np.sqrt(2 * np.pi * density)
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# ---------- plane-wave basis for the motion along z ----------
box, nmax = 60.0, 60
index = np.arange(-nmax, nmax + 1)
kz = 2 * np.pi * index / box
K = np.diag(kz).astype(complex)
ident = np.eye(len(kz))
npts = 12000
zgrid = -box / 2 + box / npts * (np.arange(npts) + 0.5)
inside = np.abs(zgrid) < half


def operator_matrix(values):
    """Plane-wave matrix of a function of z given on zgrid."""
    diffs = np.arange(-2 * nmax, 2 * nmax + 1)
    coef = np.array([np.mean(values * np.exp(-2j * np.pi * d * zgrid / box))
                     for d in diffs])
    return coef[index[:, None] - index[None, :] + 2 * nmax]


def ground(V):
    """Two lowest energies, <kz^2> and <kz> of the lowest state, no spin."""
    e, v = eigh(HB * K @ K + V, subset_by_index=[0, 1])
    w = np.abs(v[:, 0])**2
    return e[0], e[1], w @ kz**2, w @ kz


def doublet(V, G, kx, ky):
    """Lowest spin doublet of the full Hamiltonian; G is gamma(z)."""
    KGK = K @ G @ K
    H = np.kron(np.eye(2), HB * (K @ K + (kx**2 + ky**2) * ident) + V)
    H = H + np.kron(pauli[0], kx * (ky**2 * G - KGK))
    H = H + np.kron(pauli[1], ky * (KGK - kx**2 * G))
    H = H + np.kron(pauli[2], (kx**2 - ky**2) * (G @ K + K @ G) / 2)
    return eigh(H, subset_by_index=[0, 1])


def splitting_formula(k, theta, Q):
    s2 = np.sin(2 * theta)**2
    return 2 * gamma * k * np.sqrt(Q**2 - Q * k**2 * s2 + k**4 * s2 / 4)


def finite_well(V0, mass_well, mass_bar):
    """Ground state by matching; masses are functions of energy."""
    def numbers(E):
        mw, mb = mass_well(E), mass_bar(E)
        return (np.sqrt(E * mw / HB0), np.sqrt((V0 - E) * mb / HB0), mw, mb)

    def mismatch(E):
        q, kap, mw, mb = numbers(E)
        return q * np.sin(q * half) * mb - kap * np.cos(q * half) * mw
    top = HB * (np.pi / width)**2
    E = brentq(mismatch, 1e-7, top, xtol=1e-14)
    q, kap, _, _ = numbers(E)
    c2, s = np.cos(q * half)**2, np.sin(2 * q * half) / (2 * q)
    norm = half + s + c2 / kap
    q_in, q_out = q**2 * (half - s) / norm, kap * c2 / norm
    return E, q, kap, q_in + q_out, q_out / (q_in + q_out)


# ---------- finite well: closed form against plane waves ----------
E1, q_well, kappa, Q_match, _ = finite_well(
    barrier, lambda E: mass, lambda E: mass)
Q = q_well**2 * kappa * half / (1 + kappa * half)
share = kappa / ((q_well**2 + kappa**2) * half)
V_well = operator_matrix(np.where(inside, 0.0, barrier))
E1_num, E2_num, Q_num, kz_mean = ground(V_well)
assert close(E1_num, E1, 1e-3) and close(Q_num, Q, 1e-3)
assert close(Q_match, Q, 1e-9)
Q_hard = (np.pi / width)**2
Q_deep = finite_well(1e6, lambda E: mass, lambda E: mass)[3]
assert close(Q_deep, Q_hard, 2e-3)
beta = gamma * Q

# ---------- projected splitting and spin axis against full H ----------
G_uniform = gamma * ident
for theta in (0.0, 0.4, np.pi / 4, 1.3):
    direction = np.array([np.cos(theta), np.sin(theta)])
    e, v = doublet(V_well, G_uniform, *(0.01 * direction))
    assert close(e[1] - e[0], 2 * beta * 0.01, 5e-3)
    spinor = v[:, 0].reshape(2, -1)
    rho = spinor @ spinor.conj().T
    spin = np.array([np.trace(rho @ s).real for s in pauli])
    # lower state is antiparallel to the field (-kx, ky, 0)
    assert np.allclose(spin, [direction[0], -direction[1], 0], atol=1e-2)
    e, v = doublet(V_well, G_uniform, *(k_fermi * direction))
    assert close(e[1] - e[0], splitting_formula(k_fermi, theta, Q), 3e-3)

# ---------- asymmetric well: <kz> = 0 and the same law ----------
def tilted(field):
    return operator_matrix(np.where(inside, 0.0, barrier)
                           + field * np.clip(zgrid, -half, half))


V_tilt = tilted(0.01)
_, _, Q_tilt, kz_tilt = ground(V_tilt)
assert abs(kz_tilt) < 1e-8 and abs(kz_mean) < 1e-8
assert abs(Q_tilt / Q_num - 1) > 5e-3            # the tilt does matter
for theta in (0.3, np.pi / 4):
    e, _ = doublet(V_tilt, G_uniform, k_fermi * np.cos(theta),
                   k_fermi * np.sin(theta))
    assert close(e[1] - e[0], splitting_formula(k_fermi, theta, Q_tilt), 5e-3)

# ---------- gamma present only inside the well ----------
G_inside = operator_matrix(np.where(inside, gamma, 0.0))
e, _ = doublet(V_well, G_inside, 0.01, 0.0)
assert close(e[1] - e[0], 2 * beta * (1 - share) * 0.01, 5e-3)

# ---------- angular harmonics of the projected field ----------
ang = 2 * np.pi * np.arange(64) / 64
kx, ky = k_fermi * np.cos(ang), k_fermi * np.sin(ang)
field_x = gamma * kx * (ky**2 - Q)
first = 2 * np.mean(field_x * np.cos(ang))
third = 2 * np.mean(field_x * np.cos(3 * ang))
assert close(first, -gamma * k_fermi * (Q - k_fermi**2 / 4), 1e-9)
assert close(third, -gamma * k_fermi**3 / 4, 1e-9)

# ---------- precession length from constant-energy wavevectors ----------
e_fermi = HB * k_fermi**2
roots = [brentq(lambda k: doublet(V_well, G_uniform, k, 0.0)[0][b]
                - E1_num - e_fermi, 0.8 * k_fermi, 1.2 * k_fermi, xtol=1e-11)
         for b in (0, 1)]
precession = 2 * np.pi * HB / beta
assert close(2 * np.pi / (roots[0] - roots[1]), precession, 5e-3)

# ---------- bulk 14-band matrix ----------
levi = np.zeros((3, 3, 3))
for a, b, c in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[a, b, c], levi[a, c, b] = 1, -1
L_dot_sigma = sum(np.kron(-1j * levi[m], pauli[m]) for m in range(3))
kane_energy = 3 * (1 / mass - 1) / (2 / gap + 1 / (gap + split_off))
P = np.sqrt(kane_energy * HB0)                  # eV nm


def bands14(k, P_mix, P_up):
    """s, valence p and upper p states with spin; free kinetic term omitted."""
    U = np.zeros((7, 7), complex)
    U[0, 1:4] = 1j * P * k
    U[1:4, 4:7] = 1j * P_mix * np.einsum('ijm,m->ij', np.abs(levi), k)
    U[4:7, 0] = 1j * P_up * k
    H = U + U.conj().T + np.diag([0.0] + [-gap - split_off / 3] * 3
                                 + [upper_p] * 3)
    H = np.kron(H, np.eye(2))
    H[2:8, 2:8] += split_off / 3 * L_dot_sigma
    return H


def gamma_bulk(E, P_mix, P_up):
    return (4 / 3 * P * P_mix * P_up * split_off
            / ((E + gap) * (E + gap + split_off) * (upper_p - E)))


kvec = np.array([0.02, 0.01, 0.005])
cubic = np.array([kvec[0] * (kvec[1]**2 - kvec[2]**2),
                  kvec[1] * (kvec[2]**2 - kvec[0]**2),
                  kvec[2] * (kvec[0]**2 - kvec[1]**2)])
H14 = bands14(kvec, 0.1, 0.1)
for E in (0.0, 0.05):
    fold = H14[:2, 2:] @ np.linalg.solve(E * np.eye(12) - H14[2:, 2:],
                                         H14[2:, :2])
    vec = np.array([np.trace(s @ fold).real / 2 for s in pauli])
    assert np.allclose(vec, gamma_bulk(E, 0.1, 0.1) * cubic,
                       rtol=2e-3, atol=1e-13)
e14 = np.linalg.eigvalsh(H14)
assert close(e14[7] - e14[6],
             2 * gamma_bulk(0, 0.1, 0.1) * np.linalg.norm(cubic), 1e-2)
e14 = np.linalg.eigvalsh(bands14(np.array([0.01, 0, 0]), 0.0, 0.0))
assert close(e14[7] / (HB0 * 1e-4), 1 / mass - 1, 2e-3)
k_typ = np.sqrt(Q)
e14 = np.linalg.eigvalsh(
    bands14(k_typ * np.array([1, 1, 0]) / np.sqrt(2), 0.1, 0.1))
gamma_ratio = (e14[7] - e14[6]) / (gamma_bulk(0, 0.1, 0.1) * k_typ**3)
assert 0 < gamma_ratio < 1

# ---------- neglected effects, sized for this example ----------
E_bm, _, _, Q_bm, _ = finite_well(barrier, lambda E: mass,
                                  lambda E: barrier_mass)
E_np, _, _, Q_np, _ = finite_well(
    barrier, lambda E: mass * (1 + E / gap),
    lambda E: barrier_mass * (1 + (E - barrier) / barrier_gap))
field = sc.e * density * 1e18 / (2 * sc.epsilon_0 * eps_r) * 1e-9   # V/nm
Q_gate = ground(tilted(field))[2]
bend = -field / width * np.clip(zgrid, -half, half)**2
Q_bend = ground(operator_matrix(np.where(inside, 0.0, barrier) + bend))[2]
slope = (1 / gap**2 - 1 / (gap + split_off)**2) / 3
H_val = (-gap - split_off / 3) * np.eye(6) + split_off / 3 * L_dot_sigma


def spin_orbit_part(U):
    """Coefficient of L.sigma in the valence resolvent, bands raised by U."""
    R = np.linalg.inv(-U * np.eye(6) - H_val)
    return (np.trace(R @ L_dot_sigma)
            / np.trace(L_dot_sigma @ L_dot_sigma)).real


assert close((spin_orbit_part(1e-4) - spin_orbit_part(-1e-4)) / 2e-4,
             slope, 1e-5)
rashba = P**2 * slope * field
e, _ = doublet(V_well, G_uniform, k_fermi, 0.0)
second_order = np.mean(e) - E1_num - e_fermi
kT = sc.k * temperature / sc.e
dos = 1 / (2 * np.pi * HB)
mu = kT * np.log(np.expm1(density / (dos * kT)))
occ = lambda E: 1 / (np.exp((E - mu) / kT) + 1)
total = quad(occ, 0, 40 * kT)[0]
assert close(dos * total, density, 1e-6)
k2_thermal = quad(lambda E: E * occ(E), 0, 40 * kT)[0] / total / HB
broadening = sc.hbar / (mass * sc.m_e * mobility * 1e-4)            # eV


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("well width", width, "nm")
show("barrier height", barrier, "eV")
show("effective mass", mass, "m0")
show("bulk gamma", gamma, "eV nm^3")
show("electron density", density_cm2, "cm^-2")
show("gap", gap, "eV")
show("valence spin-orbit splitting", split_off, "eV")
show("upper p level above band edge", upper_p, "eV")
show("barrier mass (sizing only)", barrier_mass, "m0")
show("barrier gap (sizing only)", barrier_gap, "eV")
show("relative permittivity", eps_r, "")
show("mobility", mobility, "cm2/Vs")
show("subband energy E1", E1 * 1e3, "meV")
show("E2 - E1, plane waves", (E2_num - E1_num) * 1e3, "meV")
show("well wavenumber q", q_well, "nm^-1")
show("q^2 = 2 m E1/hbar^2", q_well**2, "nm^-2")
show("barrier decay constant", kappa, "nm^-1")
show("Q = <kz^2>, closed form", Q, "nm^-2")
show("Q, plane waves", Q_num, "nm^-2")
show("Q, hard walls", Q_hard, "nm^-2")
show("barrier share of Q", 100 * share, "%", 3)
show("beta = gamma Q", beta * 1e3, "meV nm")
show("beta with hard-wall Q", gamma * Q_hard * 1e3, "meV nm")
show("Fermi wavevector", k_fermi, "nm^-1")
show("Fermi energy above E1", e_fermi * 1e3, "meV")
show("kF^2/(4Q)", k_fermi**2 / (4 * Q), "", 3)
show("splitting at kF [100], formula",
     splitting_formula(k_fermi, 0, Q) * 1e3, "meV")
show("splitting at kF [100], full H", (e[1] - e[0]) * 1e3, "meV")
e110, _ = doublet(V_well, G_uniform, k_fermi / 2**0.5, k_fermi / 2**0.5)
show("splitting at kF [110], formula",
     splitting_formula(k_fermi, np.pi / 4, Q) * 1e3, "meV")
show("splitting at kF [110], full H", (e110[1] - e110[0]) * 1e3, "meV")
show("first-harmonic strength at kF",
     gamma * (Q - k_fermi**2 / 4) * 1e3, "meV nm")
show("third-harmonic strength at kF", gamma * k_fermi**2 / 4 * 1e3, "meV nm")
show("precession length [100]", precession / 1e3, "um")
show("Q with barrier mass", Q_bm, "nm^-2")
show("Q with nonparabolic masses", Q_np, "nm^-2")
show("E1 with nonparabolic masses", E_np * 1e3, "meV")
show("Kane P from the mass", P, "eV nm")
show("bulk splitting at k=sqrt(Q) [110] / cubic law", gamma_ratio, "", 3)
show("one-sided gate mean field", field * 10, "MV/cm", 3)
show("Q with that tilt", Q_gate, "nm^-2")
show("Q with symmetric charge bending", Q_bend, "nm^-2")
show("Rashba estimate at that field", rashba * 1e3, "meV nm", 2)
show("second-order common shift at kF", second_order * 1e6, "ueV", 2)
show("kT at 300 K", kT * 1e3, "meV")
show("mean k^2 at 300 K", k2_thermal, "nm^-2", 3)
show("mean k^2 at 0 K", k_fermi**2 / 2, "nm^-2", 3)
show("exp(-(E2-E1)/kT) at 300 K", np.exp(-(E2_num - E1_num) / kT), "", 2)
show("collision broadening hbar/tau", broadening / sc.e * sc.e * 1e3
     if broadening < 1 else broadening * 1e3, "meV", 3)
print("PASS")
```

Running it gives:

```
well width: 10 nm
barrier height: 0.5 eV
effective mass: 0.045 m0
bulk gamma: 0.03 eV nm^3
electron density: 3e+11 cm^-2
gap: 0.75 eV
valence spin-orbit splitting: 0.33 eV
upper p level above band edge: 3.5 eV
barrier mass (sizing only): 0.075 m0
barrier gap (sizing only): 1.5 eV
relative permittivity: 14
mobility: 1e+04 cm2/Vs
subband energy E1: 52.22 meV
E2 - E1, plane waves: 151.1 meV
well wavenumber q: 0.2483 nm^-1
q^2 = 2 m E1/hbar^2: 0.06168 nm^-2
barrier decay constant: 0.7272 nm^-1
Q = <kz^2>, closed form: 0.04837 nm^-2
Q, plane waves: 0.04837 nm^-2
Q, hard walls: 0.0987 nm^-2
barrier share of Q: 24.6 %
beta = gamma Q: 1.451 meV nm
beta with hard-wall Q: 2.961 meV nm
Fermi wavevector: 0.1373 nm^-1
Fermi energy above E1: 15.96 meV
kF^2/(4Q): 0.0974
splitting at kF [100], formula: 0.3985 meV
splitting at kF [100], full H: 0.3985 meV
splitting at kF [110], formula: 0.3208 meV
splitting at kF [110], full H: 0.3208 meV
first-harmonic strength at kF: 1.31 meV nm
third-harmonic strength at kF: 0.1414 meV nm
precession length [100]: 3.666 um
Q with barrier mass: 0.04995 nm^-2
Q with nonparabolic masses: 0.04931 nm^-2
E1 with nonparabolic masses: 48.84 meV
Kane P from the mass: 0.8217 eV nm
bulk splitting at k=sqrt(Q) [110] / cubic law: 0.891
one-sided gate mean field: 0.0194 MV/cm
Q with that tilt: 0.04845 nm^-2
Q with symmetric charge bending: 0.04809 nm^-2
Rashba estimate at that field: 0.4 meV nm
second-order common shift at kF: -0.26 ueV
kT at 300 K: 25.85 meV
mean k^2 at 300 K: 0.0356 nm^-2
mean k^2 at 0 K: 0.00942 nm^-2
exp(-(E2-E1)/kT) at 300 K: 0.0029
collision broadening hbar/tau: 2.57 meV
PASS
```
